# Null-Collision Monte Carlo for Two-Valley GaAs and Negative Differential Mobility

An electron starts at rest in the central valley of a GaAs model and is driven by a field of 10 kV/cm. In one simulation it undergoes on average 25.0 fictitious collisions before its first real one; in another, 77.2. Yet the mean time to the first real collision is 210.3 fs in the first and 210.5 fs in the second, against 210.7 fs from direct quadrature. This note explains why the fictitious collisions leave no trace, and uses them to compute a velocity that falls as the field rises.

## Model and conventions

The electron is semiclassical: it has a wavevector $\mathbf k$, moves freely between instantaneous collisions, and scatters at golden-rule rates. The force $eF$ points along $+z$, so the electric field points along $-z$ and the drift velocity is positive. Each valley is spherical and nonparabolic,

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m},$$

with $E$ measured from that valley's own bottom. The Γ valley has $m=0.063\,m_0$, $\alpha=0.61$/eV. Four equivalent L valleys, treated as one species, have $m=0.22\,m_0$, $\alpha=0.46$/eV and lie $\Delta=0.30$ eV higher. The gas is nondegenerate, the phonons stay at 300 K, and Bloch overlap factors are set to one.

## Why null collisions are harmless

Between real collisions the path $\mathbf k(t)$ is deterministic. Let $\lambda_j(t)$ be the rate of channel $j$ along it, and $\lambda=\sum_j\lambda_j$. The probability $S(t)$ of no real collision up to $t$ obeys $dS/dt=-\lambda S$, $S(0)=1$, hence

$$S(t)=\exp\Big(-\int_0^t\lambda\,dt'\Big).$$

The physical density for a first collision at $t$ through channel $j$ is $\lambda_j(t)S(t)$. Sampling it directly would require solving $\int_0^t\lambda\,dt'=-\ln u$ for $t$ in every flight, with $u$ a uniform random number.

Instead, choose a constant $\Gamma\ge\lambda$ and draw candidate times from a Poisson process of rate $\Gamma$. At a candidate, accept channel $j$ with probability $\lambda_j/\Gamma$; with the remaining probability $1-\lambda/\Gamma$ change nothing.

Consider histories with $n$ null collisions at $t_1<\dots<t_n<t$, then a real one at $t$. The Poisson density for candidates at these times and no others is $\Gamma^{n+1}e^{-\Gamma t}$. Multiplying by the decision probabilities gives

$$\Gamma^{n+1}e^{-\Gamma t}\prod_{i=1}^n\Big(1-\frac{\lambda(t_i)}{\Gamma}\Big)\frac{\lambda_j(t)}{\Gamma}
=\lambda_j(t)e^{-\Gamma t}\prod_{i=1}^n[\Gamma-\lambda(t_i)].$$

Because a null collision leaves $\mathbf k$ alone, $\lambda(t_i)$ is taken on the same path for every $n$. The integrand is symmetric in the $t_i$, so the ordered integral is $1/n!$ of the integral over the full cube. Summing over $n$,

$$\lambda_je^{-\Gamma t}\sum_{n=0}^\infty\frac{1}{n!}\Big[\int_0^t(\Gamma-\lambda)dt'\Big]^n
=\lambda_je^{-\Gamma t}e^{\Gamma t-\int_0^t\lambda dt'}=\lambda_j(t)S(t).$$

This is the physical density, and $\Gamma$ has cancelled. After a real collision the new state depends only on the old state and the channel, and later Poisson candidates are independent of earlier ones. The argument therefore restarts, and by induction the whole trajectory has the correct law. The result is exact for the given rates; it says nothing about the accuracy of those rates.

The number of null collisions does depend on $\Gamma$. Its mean is

$$\langle n\rangle=\int_0^\infty(\Gamma-\lambda)S\,dt=\Gamma\langle t\rangle-1,$$

because $\int S\,dt=\langle t\rangle$ and $\int\lambda S\,dt=1$. For $\Gamma=123.8$/ps this is $123.8\times0.2107-1=25.1$; tripling $\Gamma$ gives 77.3.

With 30,000 flights per bound, the largest gap between the sampled and the quadrature cumulative distributions was 0.004 for both. Polar emission ended 45.7% and 45.4% of flights, against 45.4% by quadrature. Transfer to L ended 1.38% and 1.51%, against 1.54%; the first value is about 2.2 standard errors low.

**Failure when the bound is too small.** If $\lambda>\Gamma$, an acceptance probability cannot exceed one, so the simulated rate becomes $\min(\lambda,\Gamma)$ and survival is too long. With $\Gamma=5$/ps the mean flight rose to 266 fs and the distribution gap to 0.129.

## Rates and final states

For a phonon with occupation $N$, let $n_\pm=N$ for absorption and $N+1$ for emission. In volume $V$ the polar optical matrix element is

$$|M|^2=\frac{e^2\hbar\omega}{2V\varepsilon_0q^2}\,\kappa\,n_\pm,\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},\quad q=|\mathbf k-\mathbf k'|.$$

The golden rule with $\sum_{\mathbf k'}\to V\int d^3k'/(8\pi^3)$ needs two integrals. With $\mu=\cos\theta$ the angle between $\mathbf k$ and $\mathbf k'$,

$$2\pi\int_{-1}^1\frac{d\mu}{k^2+k'^2-2kk'\mu}=\frac{2\pi}{kk'}\ln\frac{k+k'}{|k-k'|}.$$

Differentiating the band relation gives $k'dk'=(m/\hbar^2)(1+2\alpha E')dE'$, so $k'^2dk'=k'(m/\hbar^2)(1+2\alpha E')dE'$. The factor $k'$ cancels. The numerical factors are $2\pi\cdot\frac12\cdot\frac1{8\pi^3}\cdot2\pi=\frac1{4\pi}$, hence

$$\lambda_{\rm pol}=\frac{e^2\omega m\kappa\,n_\pm}{4\pi\varepsilon_0\hbar^2}\,\frac{1+2\alpha E'}{k}\ln\frac{k+k'}{|k-k'|},\qquad E'=E\pm\hbar\omega.$$

As $k\to0$ the logarithm tends to $2k/k'$, so the absorption rate stays finite; code must avoid evaluating $0/0$ there. At 0.1 eV the emission formula gives 6.825/ps, and a two-dimensional integral with a narrow Gaussian in place of the energy delta function gives 6.828/ps.

The final angle has density proportional to $1/q^2$. Therefore $\ln q^2$ is uniform between $\ln(k-k')^2$ and $\ln(k+k')^2$. Put $x=2kk'/(k-k')^2$, so the ratio of the limits is $1+2x$. For a uniform random number $u$, set $q^2=(k-k')^2(1+2x)^u$ and solve $q^2=k^2+k'^2-2kk'\mu$:

$$\mu=\frac{1+x-(1+2x)^u}{x}.$$

The ends $u=0,1$ give $\mu=1,-1$.

The other channels have matrix elements independent of angle and need the density of states per spin and valley,

$$\mathcal N(E)=\frac{4\pi k^2}{8\pi^3}\frac{dk}{dE}=\frac{mk(1+2\alpha E)}{2\pi^2\hbar^2}.$$

For acoustic phonons, $V|M|^2=\hbar\Xi^2q^2n_\pm/(2\rho\omega_q)$ with $\omega_q=sq$. At high temperature $n_\pm\approx k_BT/\hbar\omega_q$, so absorption and emission each contribute $\Xi^2k_BT/(2\rho s^2)$. Treating the collisions as elastic,

$$\lambda_{\rm ac}=\frac{2\pi}{\hbar}\frac{\Xi^2k_BT}{\rho s^2}\mathcal N(E).$$

For intervalley phonons $V|M|^2=\hbar D^2n_\pm/(2\rho\omega_i)$, and

$$\lambda_{\rm iv}=\frac{\pi D^2Z}{\rho\omega_i}n_\pm\mathcal N_f(E').$$

Here $Z=4,1,3$ for Γ→L, L→Γ and L→L. The final energy is $E\pm\hbar\omega_i-\Delta$ for Γ→L, $E\pm\hbar\omega_i+\Delta$ for L→Γ, and $E\pm\hbar\omega_i$ for L→L. The channel is closed if $E'<0$.

An overlap factor $G(\mathbf k,\mathbf k')\le1$ needs no new rate table. Draw $\mathbf k'$ as above, accept it with probability $G$, and otherwise restore the old state. The accepted density is $\lambda_jp(\mathbf k')G/\Gamma$, as required, and the rejected part is another null collision.

## Flight and estimators

During a flight $\hbar\dot k_z=eF$ and the transverse wavevector is constant:

$$k_z'=k_z+eF\tau/\hbar,\qquad k'^2=k^2+k_z'^2-k_z^2.$$

By symmetry about $z$, the pair $(k_z,k^2)$ and the valley suffice. Since $v_z=\partial E/\partial(\hbar k_z)$, we have $dE/dt=eFv_z$. The displacement in a flight is therefore $(E_{\rm end}-E_{\rm start})/(eF)$, with no quadrature. Total displacement over total time gives the drift velocity.

A second estimator samples just before every candidate. For any function $A$ of the state, the expected sum over candidates in time $T$ is $\int_0^T\Gamma\langle A\rangle dt$, and the expected number of candidates is $\Gamma T$. Their ratio is the time average, because $\Gamma$ is the same in every state. If the bound differs between valleys, which is allowed because a flight never changes valley, each sample must be weighted by $1/\Gamma_v$.

Sampling at real collisions alone gives instead $\int\langle\lambda A\rangle dt/\int\langle\lambda\rangle dt$, which favours states that scatter often. At 10 kV/cm it gives an L share of 69%, while the true share is 55%. The ratio of odds, $(0.690/0.310)/(0.548/0.452)=1.84$, is the ratio of the mean scattering rates in L and Γ.

## Pseudocode

```
tabulate cumulative channel rates for each valley
Gamma = largest total rate up to a chosen top energy
draw initial valley, kz, k2 for every electron
repeat:
    tau = -log(uniform)/Gamma
    advance kz and k2; compute E_end
    if warm-up is over:
        add (E_end - E_start)/(eF) to displacement
        add tau to time; sample valley and energy
    r = Gamma*uniform
    if r < total rate(valley, E_end):
        choose channel j from the cumulative table
        set final energy and valley
        draw polar angle or isotropic direction
        if an overlap factor is used: accept with
            probability G, otherwise keep old state
    E_start = energy of the present state
```

A polar deflection by $\theta$ with uniform azimuth $\phi$ changes the direction cosine from $c=k_z/k$ to $c\cos\theta+\sqrt{1-c^2}\sin\theta\cos\phi$.

## Cost and numerical stability

The work per electron is $\Gamma T$ candidates: for 20 ps, $123.8\times20\approx2480$. At 10 kV/cm the mean real rate is 16/ps, obtained from $\hbar\lambda=10.7$ meV, so 13% of candidates are real. Doubling $\Gamma$ doubles the number of candidates without changing the physics. Making it too small changes the physics.

In the main ensemble, which gives the velocity-field curve, the bound covers energies up to 1.2 eV above the Γ bottom. It was never exceeded there, and the highest energy sampled was 0.92 eV. At higher fields or temperatures the top energy must be reconsidered, and violations must be counted.

Energy bins are 0.2 meV wide. Reading the rate at a bin's lower edge prevents a channel from opening below its threshold, at the price of a rate error that is small on average, though not just above a threshold. This tabulation, unlike the null collisions, is an approximation. Rounding can make $k_z^2$ slightly exceed $k^2$, so direction cosines are clipped to $[-1,1]$.

Neighbouring samples of one electron are correlated. Standard errors are therefore computed from the spread between independent electrons: 5000 at 0.5 kV/cm and 1200 at each other field, with 8 ps of warm-up and 12 ps of measurement.

## Two limits that test the ensemble

At zero field the Boltzmann distribution is stationary, since emission and absorption obey detailed balance. It is not the only stationary state of this model. Acoustic collisions are elastic and every other energy step (36, 30 and $300\pm30$ meV) is a multiple of 6 meV, so $E$ modulo 6 meV never changes, and at 300 K mixing between the 36 meV polar ladders takes about 10 ns. The run therefore starts from a thermal distribution in Γ. At 600 K, where the L valleys are noticeably filled, the simulation gave an L share of $0.066\pm0.003$ against 0.071, and a mean kinetic energy of 83.0 meV against 83.2 meV. The L valleys start empty and are still filling during the measurement: the zero-field rate equations give an average share of 0.066 between 5 and 12 ps and reach 0.071 only later.

At low field the distribution can be written $f_0(E)+\mu_z g(E)$, with $\mu_z=k_z/k$, and the Boltzmann equation linearized in $F$. With $f_0$ taken as the Boltzmann distribution, solving for $g$ on an energy mesh gives a mobility of 8876 cm²/Vs. The simulation at 0.5 kV/cm gives $v/F=8111\pm169$ cm²/Vs, which is 9% lower and 4.5 standard errors away. The test allowed four standard errors plus 4% for heating by the finite field, so it confirms the low-field drift only to about 10%.

Part of the gap lies in the reference. With elastic acoustic scattering, collisions within Γ connect only the energies $\epsilon+n\hbar\omega$, so $f_0=c(\epsilon)e^{-E/k_BT}$ is stationary for any $c$ of period $\hbar\omega$. The field moves electrons between these ladders, and in the steady state the flux $\sum_n\mathcal N vg$ must be the same for every $\epsilon$. This condition fixes $c$, which varies by about 11%, and lowers the linear mobility to about 8640 cm²/Vs. Heating lowers it further: the steady Boltzmann equation for Γ at finite field gives $v/F\approx8420$ at 0.5 kV/cm and 7960 at 1 kV/cm. The simulated value at 0.5 kV/cm lies 1.8 standard errors below the first. Lower fields would approach about 8640, not 8876, until the field is so weak that the slow intervalley mixing of the ladders wins.

## The falling velocity

The drift velocity rises from $0.41\times10^7$ cm/s at 0.5 kV/cm to $1.98\times10^7$ cm/s at 4 kV/cm, the highest point on the field grid. It then falls to $1.30\times10^7$ cm/s at 10 kV/cm and $1.12\times10^7$ cm/s at 15 kV/cm. Between 4 and 10 kV/cm the mean differential mobility is

$$\frac{\Delta v}{\Delta F}=\frac{(1.296-1.983)\times10^7\ \text{cm/s}}{6000\ \text{V/cm}}\approx-1.1\times10^3\ \text{cm}^2/\text{Vs}.$$

The fall is about 40 times its standard error. The steepest computed interval is 5 to 6 kV/cm, at about $-1900$ cm²/Vs.

Over the range from 4 to 10 kV/cm the L share $f$ grows from 10% to 55%. At 10 kV/cm the mean velocities in Γ and L are 2.37 and 0.41, in units of $10^7$ cm/s, which also apply to every velocity given below without a unit. Write $v=(1-f)v_\Gamma+fv_L$. With bars for the average of the two end values, the identity $\Delta(ab)=\bar a\Delta b+\bar b\Delta a$ gives

$$\Delta v=\Delta f\,(\bar v_L-\bar v_\Gamma)+(1-\bar f)\Delta v_\Gamma+\bar f\Delta v_L.$$

The first term is $-0.89$ and the other two together are $+0.20$, making $-0.69$. Transfer thus more than accounts for the fall, while the motion within the valleys partly opposes it.

This is bookkeeping; a control run addresses cause. Between 1 and 2 ps after the field is applied, the velocity with the Γ–L channel open is 2.30 at 4 kV/cm and 1.62 at 10 kV/cm. With the channel closed and the physical parameters otherwise unchanged, it is 2.42 and 4.36. Closing the channel turns the fall into a rise in this transient window. It also removes the momentum loss caused by intervalley collisions, so the control does not separate that loss from the effect of the heavier L mass.

The mean kinetic energy hardly changes above 8 kV/cm, staying near 121 meV. The mean total energy nevertheless keeps growing with field, because more electrons carry the L offset. Adding $f\Delta$ gives $121+0.461\times300\approx260$ meV at 8 kV/cm and $121+0.671\times300\approx322$ meV at 15 kV/cm.

A second run doubled $\Gamma$, halved the energy bins and changed warm-up and measurement to 10 ps each. The velocity shifted by $+0.034$ at 4 kV/cm and $-0.004$ at 10 kV/cm, with combined standard errors of about 0.023 and 0.013. No numerical drift is resolved.

## GaAs and real devices

The masses, offset and phonon energies are rough typical values for GaAs. The intervalley coupling, $10^9$ eV/cm, is a round value and less certain. Measured peak velocities are roughly $2\times10^7$ cm/s at a few kV/cm, so the model lies in the right range, but that agreement does not validate each parameter. The largest correction estimated here at 10 kV/cm is the anisotropy of the L valleys. With rough masses of 1.9 and 0.075 $m_0$, the density-of-states mass is twice the conductivity mass. Doubling $v_L$ at fixed occupation raises the total from 1.30 to 1.52, or 17%, still below the uncorrected peak. This crude estimate is on the high side: using the conductivity mass in the L flight, with the field along a cube axis, raises the velocity at 10 kV/cm by about 13% and hardly changes it at 4 kV/cm. Real devices also break the assumption of a uniform, fixed field. Let $n_0$ be the density and $\delta n$ a small excess. Gauss's law in the present sign convention is $\partial_zF=e\,\delta n/\varepsilon$, with $\varepsilon=\varepsilon_s\varepsilon_0$. Continuity without diffusion then gives

$$(\partial_t+v\,\partial_z)\delta n=-\frac{en_0}{\varepsilon}\frac{dv}{dF}\,\delta n.$$

In this equation a negative slope makes the excess grow. For $n_0=10^{15}$ cm⁻³ and the mean slope above, the growth time is about 6 ps, during which the excess drifts about 1 µm. This estimate lets the velocity follow the local field at once. Transfer between valleys takes picoseconds, so the actual growth is slower. In a much shorter device it leaves before it has grown much, and diffusion, omitted here, damps short-wavelength variations. At wavelength $\ell$ the damping rate is $4\pi^2D/\ell^2$; for a rough diffusion coefficient $D=100$ cm²/s it outweighs a growth time of 6 ps below about 1.5 µm. In a longer device the local field can leave its initial value, and between 5 and 15 kV/cm the computed velocity ranges from 1.93 to 1.12.

Other omissions have different weights:

- Bloch overlap in Γ polar scattering changes the velocity by $+0.004\pm0.023$ at 4 kV/cm, where an effect of a few hundredths would not be resolved, and by $-0.036\pm0.013$ at 10 kV/cm.
- Ionized impurities at $10^{15}$ cm⁻³ lower the linear mobility by 3 to 4%. The density is 0.2% of the Γ effective density of states, so degeneracy is negligible at 300 K.
- At 10 kV/cm about 1% of electrons lie above a rough X-valley edge of 0.48 eV; at 15 kV/cm, 3%. These are shares of Γ and L electrons, not estimates of the X population, which could be larger because the X valleys would add many states.
- In the main ensemble no sampled electron reached even the rough gap energy of 1.4 eV, so leaving impact ionization out of the model is consistent there.
- The collision width $\hbar\lambda$ at 10 kV/cm is 41% of $k_BT$. Sharp energy conservation is therefore an approximation that a larger ensemble cannot improve.
- At 10 kV/cm and this doping the heating is $2\times10^7$ W/cm³. For a rough heat capacity of 2 J/cm³K and no cooling, the lattice warms by about 10 K per microsecond. At 350 K the linear mobility is 21 to 22% lower, so the 300 K curve suits short pulses or effective cooling.

The complete values are in the numerical output below.

## Table of computed values

```
Gamma, L masses 0.063, 0.22 m0; alpha 0.61, 0.46 1/eV
L offset 0.3 eV; phonons LO 0.036, intervalley 0.03 eV
eps static 12.9, high-frequency 10.9; T 300 K
acoustic 7.0, 9.0 eV; intervalley 1.0e+09 eV/cm
density 5360 kg/m3; sound speed 5240 m/s
polar emission at 0.1 eV: 6.825, integral 6.828 1/ps
Gamma-to-L emission at 0.45 eV: 16.668, integral 16.668 1/ps
flight from k=0 at 10 kV/cm: mean 210.7 fs
quadrature shares: polar emission 0.4544, to L 0.0154
bound 123.8 1/ps: mean 210.3 fs, max CDF gap 0.0041
  emission 0.4565, to L 0.0138, nulls 25.02 (theory 25.09)
bound 371.3 1/ps: mean 210.5 fs, max CDF gap 0.0042
  emission 0.4539, to L 0.0151, nulls 77.18 (theory 77.26)
bound 5.0 1/ps: mean 266.0 fs, max CDF gap 0.1287
600 K, F=0, L share: 0.0663+-0.0030, Boltzmann 0.0712
600 K, F=0, kinetic energy, eV: 0.0830+-0.0004, Boltzmann 0.0832
candidate rate 123.8 1/ps; bound exceeded 0 times
F kV/cm | v, error 1e7 cm/s | slope from previous F cm2/Vs | L share | kinetic meV
  0.5 | 0.406 0.008 |   8111 | 0.0003 | 41.3
  1.0 | 0.776 0.016 |   7408 | 0.0004 | 43.5
  2.0 | 1.383 0.016 |   6068 | 0.0050 | 52.0
  3.0 | 1.818 0.017 |   4348 | 0.0329 | 70.6
  4.0 | 1.983 0.015 |   1652 | 0.0996 | 90.7
  5.0 | 1.926 0.015 |   -568 | 0.2084 | 107.5
  6.0 | 1.735 0.014 |  -1912 | 0.3162 | 115.7
  8.0 | 1.461 0.011 |  -1368 | 0.4608 | 121.3
 10.0 | 1.296 0.009 |   -825 | 0.5481 | 121.0
 15.0 | 1.116 0.006 |   -359 | 0.6710 | 120.5
peak 1.983e7 cm/s at 4.0 kV/cm (grid point)
mean differential mobility, peak to 10 kV/cm: -1144 cm2/Vs
linear Boltzmann mobility 8876 cm2/Vs, mesh shift 1.3
Monte Carlo v/F at 0.5 kV/cm: 8111+-169 cm2/Vs
valley velocities at 10 kV/cm: Gamma 2.367, L 0.405 e7 cm/s
change peak to 10 kV/cm -0.686: transfer -0.887, within valleys 0.201
1-2 ps, L open: v(4) 2.296, v(10) 1.617 e7 cm/s
1-2 ps, L closed: v(4) 2.423, v(10) 4.358 e7 cm/s
L share at 10 kV/cm seen at real collisions only: 0.6903
refined run at 4 kV/cm: 2.017+-0.018, shift +0.034 e7 cm/s
refined run at 10 kV/cm: 1.292+-0.010, shift -0.004 e7 cm/s
Bloch overlap at 4 kV/cm: v 1.987+-0.017, change +0.004 e7 cm/s
Bloch overlap at 10 kV/cm: v 1.260+-0.009, change -0.036 e7 cm/s
share above rough X edge 0.48 eV at 4, 10, 15 kV/cm: 0.0006, 0.0107, 0.0292
highest energy 0.92 eV above Gamma; rough gap 1.42 eV
L masses 1.9, 0.075 m0: density/conductivity mass ratio 2.00
crude anisotropy estimate of v(10 kV/cm): 1.517e7 cm/s
doping 1e+15 cm-3: mobility 8572 cm2/Vs; n/Nc 0.0024
broadening hbar*rate at 10 kV/cm 10.7 meV; kT 25.9 meV
heating at 10 kV/cm 2.08e+07 W/cm3; mobility at 350 K 6906 cm2/Vs
```
